# How alternating charge capture moves an interstitial: the Bourgoin–Corbett cycle: verification in Python

```python
"""
Bourgoin-Corbett migration: an interstitial on a path of period a has
  state 0 (neutral):  E0 = -(B0/2) cos(theta),          theta = 2 pi x / a
  state 1 (negative): E1 = const + (B1/2) cos(theta) - C cos(2 theta)
With C = 0, alternating electron and hole capture (mean waits tau_n, tau_p)
gives D = a^2 / (4 (tau_n + tau_p)) without thermal barrier crossing.
M: defect mass, gamma: velocity damping rate, omega: well frequency.
The program tests this result, its conditions, and a worked example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
eV, hbar, kB = const.e, const.hbar, const.k
LN10 = np.log(10.0)


# ---------- switched Langevin dynamics, reduced units (M = 1, x = theta) ----
def switched_walk(walkers, switches, sign1=1.0, dip=0.0, switching=True):
    """Return site indices (units of half a period) after each dwell."""
    b0, b1, damping, temperature = 0.75, 1.0, 0.2, 0.02
    dt, steps = 0.1, 600
    kick = np.sqrt(2 * damping * temperature * dt)
    theta, vel = np.zeros(walkers), np.zeros(walkers)
    sites = []
    for dwell in range(switches + 1):
        charged = switching and dwell % 2 == 1
        amp = sign1 * b1 / 2 if charged else -b0 / 2
        c2 = dip if charged else 0.0
        for _ in range(steps):
            force = amp * np.sin(theta)
            if c2:
                force -= 2 * c2 * np.sin(2 * theta)
            vel += dt * (force - damping * vel)
            vel += kick * rng.standard_normal(walkers)
            theta += dt * vel
        sites.append(np.rint(theta / np.pi))
    return np.array(sites)


n_switch = 20
sites = switched_walk(2000, n_switch)
single_steps = np.diff(sites, axis=0)
fraction_single = np.mean(np.abs(single_steps) == 1)
walk_msd = np.mean((sites[-1] - sites[0]) ** 2)
walk_mean = np.mean(sites[-1] - sites[0])
cycle_moves = sites[2::2] - sites[:-2:2]
fraction_return = np.mean(cycle_moves == 0)
assert fraction_single > 0.999
# sampling error of the mean square is about 3 percent for 2000 walkers
assert abs(walk_msd / n_switch - 1) < 0.15
assert abs(walk_mean) < 0.45
assert abs(fraction_return - 0.5) < 0.02

control_still = np.mean(switched_walk(1000, 10, switching=False)[-1] ** 2)
control_same = np.mean(switched_walk(1000, 10, sign1=-1.0)[-1] ** 2)
control_dip = np.mean(switched_walk(1000, 10, dip=0.375)[-1] ** 2)
assert max(control_still, control_same, control_dip) < 0.01

# ---------- diffusion law from a master equation with unequal waits --------
wait0, wait1, size = 1.0, 0.3, 201
generator = np.zeros((size, size))
for site in range(1, size - 1):
    rate = 1 / wait0 if site % 2 == 0 else 1 / wait1
    generator[site, site] = -rate
    generator[site - 1, site] = generator[site + 1, site] = rate / 2
offset2 = (np.arange(size) - 100.0) ** 2
spread = [offset2 @ expm(generator * t)[:, 100] for t in (20.0, 30.0)]
D_master = (spread[1] - spread[0]) / 10.0 / 2 / 4    # unit: a^2 / time
D_law = 1 / (4 * (wait0 + wait1))
assert abs(D_master / D_law - 1) < 1e-5


# ---------- residual barrier when state 1 keeps a dip at the old site ------
def residual_barrier(b1, c2):
    return 2 * c2 * (1 - b1 / (8 * c2)) ** 2 if c2 > b1 / 8 else 0.0


grid = np.linspace(0, np.pi, 200001)


def state1_profile(b1, c2):
    """State-1 energy relative to the old site."""
    return b1 / 2 * (np.cos(grid) - 1) - c2 * (np.cos(2 * grid) - 1)


for c2 in (0.02, 0.049, 0.06, 0.10, 0.15, 0.30):
    assert abs(state1_profile(0.4, c2).max() - residual_barrier(0.4, c2)) < 1e-8


# ---------- damped rolling and stopping, reduced units (B = M = k = 1) -----
W = np.sqrt(0.5)                                     # reduced well frequency


def roll(theta_start, ratio):
    """Reduced first arrival time at the new site, and total heat."""
    g = ratio * W

    def rhs(t, y):
        return [y[1], 0.5 * np.sin(y[0]) - g * y[1], g * y[1] ** 2]

    def arrival(t, y):
        return y[0] - np.pi

    out = solve_ivp(rhs, (0, 60 + 30 / g), [theta_start, 0, 0],
                    events=arrival, rtol=1e-9, atol=1e-11)
    assert abs(out.y[0, -1] - np.pi) < 1e-3          # rests in the next well
    return out.t_events[0][0], out.y[2, -1]


def launch_threshold(ratio):
    """Kinetic energy / B at one maximum needed to reach the next one."""
    g = ratio * W
    slope = g / 2 + np.sqrt(g * g / 4 + W * W)
    delta = 1e-5

    def backward(t, y):
        return [-y[1], -(0.5 * np.sin(y[0]) - g * y[1])]

    def start(t, y):
        return y[0]
    start.terminal = True
    out = solve_ivp(backward, (0, 500), [2 * np.pi - delta, slope * delta],
                    events=start, rtol=1e-10, atol=1e-13)
    assert out.status == 1
    return out.y[1, -1] ** 2 / 2


assert abs(launch_threshold(0.002) / (4 * 0.002) - 1) < 0.02
for ratio in (0.01, 0.1, 0.3, 1.0):
    assert launch_threshold(ratio) >= 4 * ratio

# ---------- worked example: round inputs, internal units SI ----------------
gap, B0, B1, drop_e = 1.2, 0.30, 0.40, 0.20          # eV
a = 0.24e-9
M = 28.0855 * const.atomic_mass
T = 20.0
gamma = 6e12
density = 1e12 * 1e6
sigma_n, sigma_p = 1e-15 * 1e-4, 1e-13 * 1e-4
m_carrier = 0.3 * const.m_e
observe = 100.0
dip_C = 0.15                                         # eV, blocked variant
field = 1e5                                          # V/m
k = 2 * np.pi / a


def E0(x):
    return -B0 / 2 * np.cos(k * x)


def E1(x):
    """Conduction edge is the zero of the electron energy."""
    return -drop_e - B0 / 2 - B1 / 2 + B1 / 2 * np.cos(k * x)


path = np.linspace(0, a, 2001)
level = E1(path) - E0(path)
assert level.max() < 0 and level.min() > -gap
assert abs(np.ptp(level) - (B0 + B1)) < 1e-9
drop_h = level.min() + gap

omega0 = k * np.sqrt(B0 * eV / (2 * M))
omega1 = k * np.sqrt(B1 * eV / (2 * M))
step = a * 1e-3
curvature = (E0(step) - 2 * E0(0) + E0(-step)) / step ** 2 * eV
assert abs(np.sqrt(curvature / M) / omega0 - 1) < 1e-4

heat1 = B1 * roll(1e-3, gamma / omega1)[1]
heat0 = B0 * roll(1e-3, gamma / omega0)[1]
energy_sum = drop_e + heat1 + drop_h + heat0
assert abs(energy_sum - gap) < 1e-4


def speed(temp):
    return np.sqrt(8 * kB * temp / (np.pi * m_carrier))


def capture_times(temp):
    flux = speed(temp) * density
    return 1 / (sigma_n * flux), 1 / (sigma_p * flux)


def D_capture(temp):
    return a ** 2 / (4 * sum(capture_times(temp)))


def D_dark(temp):
    return a ** 2 * omega0 / (2 * np.pi) * np.exp(-B0 * eV / (kB * temp))


tau_n, tau_p = capture_times(T)
D = D_capture(T)
distance = np.sqrt(2 * D * observe)
T_cross = brentq(lambda t: np.log(D_dark(t) / D_capture(t)), 50, 600)

# thermal hop rate against the one-way flux over the barrier
beta = eV / (kB * T_cross)
well = quad(lambda x: np.exp(-beta * (E0(x) - E0(0))), -a / 2, a / 2,
            points=[0], epsabs=0)[0]
flux_rate = np.sqrt(kB * T_cross / (2 * np.pi * M)) * np.exp(-beta * B0) / well
# the harmonic well formula errs by about kT/(4 B0)
assert abs(flux_rate * a ** 2 / D_dark(T_cross) - 1) < 0.03


def log_thermal(omega, barrier):
    return np.log10(omega / np.pi) - barrier * eV / (kB * T * LN10)


def log_tunnel(theta, profile, omega):
    """Frictionless WKB escape, two exits, zero-point level; profile in eV."""
    excess = np.maximum(profile * eV - hbar * omega / 2, 0)
    action = np.trapezoid(np.sqrt(2 * M * excess), theta / k) \
        if hasattr(np, "trapezoid") else \
        np.trapz(np.sqrt(2 * M * excess), theta / k)
    return np.log10(omega / np.pi) - 2 * action / hbar / LN10


log_hop = log_thermal(omega0, B0)
full = np.linspace(0, 2 * np.pi, 200001)
log_tun0 = log_tunnel(full, B0 / 2 * (1 - np.cos(full)), omega0)

barrier_dip = residual_barrier(B1, dip_C)
omega_dip = k * np.sqrt((4 * dip_C - B1 / 2) * eV / M)
log_dip = log_thermal(omega_dip, barrier_dip)
log_tun_dip = log_tunnel(grid, state1_profile(B1, dip_C), omega_dip)
assert max(log_dip, log_tun_dip) < np.log10(1 / tau_p) - 3

# neglected effects
coth = 1 / np.tanh(hbar * omega0 / (2 * kB * T))
width = np.sqrt(hbar / (2 * M * omega0) * coth)
kinetic0 = hbar * omega0 / 4 * coth / eV
kinetic1 = hbar * omega1 / 4 / np.tanh(hbar * omega1 / (2 * kB * T)) / eV
roll_time = roll(k * width, gamma / omega1)[0] * W / omega1
threshold1 = B1 * launch_threshold(gamma / omega1)
threshold0 = B0 * launch_threshold(gamma / omega0)
bound1, bound0 = 4 * B1 * gamma / omega1, 4 * B0 * gamma / omega0
assert threshold1 > drop_e + kinetic0 and threshold0 > drop_h + kinetic1
assert roll_time + 10 / gamma < 1e-3 * tau_p
Nc = 2 * (m_carrier * kB * T / (2 * np.pi * hbar ** 2)) ** 1.5


def log_emission(depth):
    return np.log10(sigma_n * speed(T) * Nc) - depth * eV / (kB * T * LN10)


log_ni = np.log10(Nc * 1e-6) - gap * eV / (2 * kB * T * LN10)
field_bias = field / (k ** 2 * B1 / 2) / width


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("TESTS IN REDUCED UNITS")
show("captures per walker", n_switch, "", "d")
show("fraction of captures giving one half-period step", fraction_single)
show("mean square displacement", walk_msd, "(a/2)^2")
show("mean displacement", walk_mean, "a/2")
show("fraction of full cycles returning to start", fraction_return)
show("control, no switching, mean square", control_still, "(a/2)^2")
show("control, same sites, mean square", control_same, "(a/2)^2")
show("control, alternating with dip, mean square", control_dip, "(a/2)^2")
show("master-equation D / formula D", D_master / D_law, "", ".6f")
print("EXAMPLE INPUTS (round, rough silicon-like regime)")
print(f"gap, B0, B1, electron drop: {gap}, {B0}, {B1}, {drop_e} eV")
show("period a", a * 1e9, "nm")
show("defect mass", M / const.atomic_mass, "u")
show("temperature", T, "K")
show("damping rate", gamma, "1/s")
show("density of electrons and of holes", density * 1e-6, "cm^-3")
show("electron capture cross section", sigma_n * 1e4, "cm^2")
show("hole capture cross section", sigma_p * 1e4, "cm^2")
show("carrier mass / electron mass", m_carrier / const.m_e)
print("EXAMPLE RESULTS")
show("hole drop", drop_h, "eV")
print(f"rolling heat in state 1, state 0: {heat1:.4f}, {heat0:.4f} eV")
show("energy released per cycle", energy_sum, "eV", ".4f")
print(f"omega0, omega1: {omega0:.3e}, {omega1:.3e} 1/s")
show("carrier mean speed", speed(T) * 100, "cm/s")
show("electron capture time", tau_n * 1e6, "us")
show("hole capture time", tau_p * 1e6, "us")
show("capture-driven D at 20 K", D * 1e4, "cm^2/s")
show("capture-driven D at 80 K", D_capture(80.0) * 1e4, "cm^2/s")
show("observation time", observe, "s")
show("rms distance in that time", distance * 1e9, "nm")
show("log10 classical dark thermal hop rate (1/s)", log_hop, "", ".1f")
show("temperature where dark thermal D equals driven D", T_cross, "K")
print("BLOCKED VARIANT")
show("second harmonic C", dip_C, "eV")
show("largest C without a dip", B1 / 8, "eV")
show("residual barrier", barrier_dip, "eV")
show("log10 classical thermal escape rate (1/s)", log_dip, "", ".1f")
show("log10 frictionless tunnelling escape rate (1/s)", log_tun_dip, "", ".1f")
show("log10 hole capture rate (1/s)", np.log10(1 / tau_p), "", ".1f")
print("NEGLECTED EFFECTS")
show("log10 frictionless lowest-level tunnelling rate in state 0 (1/s)", log_tun0, "", ".1f")
show("initial position spread", width * 1e9, "nm")
show("first arrival time from rest at rms offset", roll_time * 1e12, "ps")
print(f"mean kinetic energy, state 0, 1: {kinetic0:.4f}, {kinetic1:.4f} eV")
print(f"overshoot lower bound, state 1, 0: {bound1:.3f}, {bound0:.3f} eV")
print(f"overshoot threshold, state 1, 0: {threshold1:.3f}, {threshold0:.3f} eV")
show("log10 re-emission rate before rolling (1/s)",
     log_emission(drop_e), "", ".1f")
show("log10 re-emission rate after rolling (1/s)",
     log_emission(drop_e + B1), "", ".1f")
show("log10 dark intrinsic carrier density (cm^-3)", log_ni, "", ".1f")
show("stray field", field * 1e-5, "kV/cm")
show("field shift of maximum / initial spread", field_bias)
print("verified")
```

Output:

```
TESTS IN REDUCED UNITS
captures per walker: 20
fraction of captures giving one half-period step: 1
mean square displacement: 20.99 (a/2)^2
mean displacement: 0.253 a/2
fraction of full cycles returning to start: 0.501
control, no switching, mean square: 0 (a/2)^2
control, same sites, mean square: 0 (a/2)^2
control, alternating with dip, mean square: 0.004 (a/2)^2
master-equation D / formula D: 1.000000
EXAMPLE INPUTS (round, rough silicon-like regime)
gap, B0, B1, electron drop: 1.2, 0.3, 0.4, 0.2 eV
period a: 0.24 nm
defect mass: 28.09 u
temperature: 20 K
damping rate: 6e+12 1/s
density of electrons and of holes: 1e+12 cm^-3
electron capture cross section: 1e-15 cm^2
hole capture cross section: 1e-13 cm^2
carrier mass / electron mass: 0.3
EXAMPLE RESULTS
hole drop: 0.3 eV
rolling heat in state 1, state 0: 0.4000, 0.3000 eV
energy released per cycle: 1.2000 eV
omega0, omega1: 1.879e+13, 2.170e+13 1/s
carrier mean speed: 5.072e+06 cm/s
electron capture time: 197.1 us
hole capture time: 1.971 us
capture-driven D at 20 K: 7.232e-13 cm^2/s
capture-driven D at 80 K: 1.446e-12 cm^2/s
observation time: 100 s
rms distance in that time: 120.3 nm
log10 classical dark thermal hop rate (1/s): -62.8
temperature where dark thermal D equals driven D: 169.6 K
BLOCKED VARIANT
second harmonic C: 0.15 eV
largest C without a dip: 0.05 eV
residual barrier: 0.1333 eV
log10 classical thermal escape rate (1/s): -20.6
log10 frictionless tunnelling escape rate (1/s): -3.4
log10 hole capture rate (1/s): 5.7
NEGLECTED EFFECTS
log10 frictionless lowest-level tunnelling rate in state 0 (1/s): -68.2
initial position spread: 0.007762 nm
first arrival time from rest at rms offset: 0.1921 ps
mean kinetic energy, state 0, 1: 0.0031, 0.0036 eV
overshoot lower bound, state 1, 0: 0.442, 0.383 eV
overshoot threshold, state 1, 0: 0.725, 0.662 eV
log10 re-emission rate before rolling (1/s): -41.8
log10 re-emission rate after rolling (1/s): -142.6
log10 dark intrinsic carrier density (cm^-3): -134.3
stray field: 1 kV/cm
field shift of maximum / initial spread: 9.398e-05
verified
```
